# Mean energy of electrons filling an exponential band tail: test program

```python
# Result under test: at zero temperature, electrons filling an endless
# exponential tail g(E) = g_c exp(E/E0), E <= 0, up to the Fermi level EF <= 0
# have mean energy EF - E0.
# Symbols: E energy from the band edge (meV), E0 tail width (meV),
# g_c density of states at the edge (cm^-3 meV^-1), n electron density (cm^-3),
# U on-site repulsion (meV), mu chemical potential (meV), depth = EF - E.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import expit

E0, EF = 30.0, -100.0
g_c = 1e20 / 1000.0
g_deep = 1e16 / 1000.0
deep_range = 1000.0
mass_ratio, eps_r, loc_length_nm = 0.34, 10.0, 2.0
kB = sc.k / sc.e * 1000.0


def filled(dos, low, top):
    """Density and mean energy of states filled from low to top."""
    number = quad(dos, low, top, epsabs=0, epsrel=1e-11, limit=400)[0]
    energy = quad(lambda e: (top - e) * dos(e), low, top,
                  epsabs=0, epsrel=1e-11, limit=400)[0]
    return number, top - energy / number


def tail(e):
    return g_c * np.exp(e / E0)


# Zero-temperature result by quadrature; 60 widths stand for an endless tail.
for width in (15.0, 30.0, 80.0):
    for level in (-250.0, -100.0, 0.0):
        num, avg = filled(lambda e: g_c * np.exp(e / width),
                          level - 60 * width, level)
        assert abs(avg - (level - width)) < 1e-6 * width
        assert abs(num / (width * g_c * np.exp(level / width)) - 1) < 1e-8
n, mean_E = filled(tail, EF - 60 * E0, EF)
near_share = filled(tail, EF - E0, EF)[0] / n
assert abs(near_share - (1 - np.exp(-1))) < 1e-8

# A full tail keeps its mean when the Fermi level rises above the edge.
full_mean = filled(tail, -60 * E0, 0.0)[1]
assert abs(full_mean + E0) < 1e-5

# Random levels, lowest ones filled one by one.
rng = np.random.default_rng(7)
levels = -rng.exponential(E0, 4_000_000)
count = int(round(levels.size * n / (E0 * g_c)))
lowest = np.partition(levels, count - 1)[:count]
top_level, sample_mean = lowest.max(), lowest.mean()
noise = E0 / np.sqrt(count)
assert abs(top_level - EF) < 5 * noise
assert abs(top_level - sample_mean - E0) < 5 * noise

# Counterexample: in a Gaussian tail the mean depth depends on the filling.
sigma = 60.0
gauss_depth = [lev - filled(lambda e: np.exp(-0.5 * (e / sigma) ** 2),
                            lev - 8 * sigma, lev)[1] for lev in (-100.0, -200.0)]
assert gauss_depth[0] > 1.2 * gauss_depth[1]

# Tail that ends where the deep background takes over.
D = brentq(lambda d: tail(EF - d) - g_deep, 0.0, 1000.0)
cut_depth = EF - filled(tail, EF - D, EF)[1]
assert abs(cut_depth - (E0 - D / np.expm1(D / E0))) < 1e-6
n_all, mean_all = filled(lambda e: tail(e) + g_deep, EF - deep_range, EF)

# On-site repulsion: each site takes the occupation that minimizes its energy
# minus EF times its number of electrons. U is estimated as the energy of two
# point charges one localization length apart.
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * eps_r) * 1e9 * 1000.0  # meV nm
U = coulomb / loc_length_nm
options = np.stack([np.zeros_like(levels), levels - EF,
                    2 * levels + U - 2 * EF])
occ = np.argmin(options, axis=0)
electrons = occ.sum()
site_energy = (occ * levels).sum() + U * np.count_nonzero(occ == 2)
mean_U = site_energy / electrons
second_share = np.count_nonzero(occ == 2) / electrons
assert abs(mean_U - (EF - E0)) < 5 * E0 / np.sqrt(electrons)
assert abs(second_share - 1 / (1 + np.exp(U / E0))) < 0.005
spacing_nm = n ** (-1 / 3) * 1e7
pair_energy = coulomb / spacing_nm

# Finite temperature: tail below the edge, parabolic band above it.
e_tail = np.linspace(-2000.0, 0.0, 200001)
g_tail = tail(e_tail)
s = np.linspace(0.0, np.sqrt(1000.0), 20001)
e_band = s ** 2
band_const = ((2 * mass_ratio * sc.m_e / sc.hbar ** 2) ** 1.5
              / (2 * np.pi ** 2) * sc.e ** 1.5 * 1e-6)  # cm^-3 eV^-3/2
g_band = band_const * np.sqrt(e_band / 1000.0) / 1000.0


def band_density(mu, kT):
    return simpson(g_band * expit((mu - e_band) / kT) * 2 * s, x=s)


def tail_density(mu, kT):
    return simpson(g_tail * expit((mu - e_tail) / kT), x=e_tail)


def thermal(T):
    kT = kB * T
    mu = brentq(lambda m: (tail_density(m, kT) + band_density(m, kT)) / n - 1,
                -600.0, 0.0, xtol=1e-10)
    n_t = tail_density(mu, kT)
    avg = simpson(e_tail * g_tail * expit((mu - e_tail) / kT), x=e_tail) / n_t
    return mu, avg, band_density(mu, kT) / n


# The band integral against the nondegenerate effective density of states.
kT300 = kB * 300.0
N_eff = 2 * (mass_ratio * sc.m_e * sc.k * 300.0
             / (2 * np.pi * sc.hbar ** 2)) ** 1.5 * 1e-6
assert abs(band_density(-400.0, kT300)
           / (N_eff * np.exp(-400.0 / kT300)) - 1) < 1e-4

heat = {T: thermal(T) for T in (10.0, 77.0, 300.0)}
rise_law = {T: np.pi ** 2 * (kB * T) ** 2 / (6 * E0) for T in heat}
rise = {T: heat[T][1] - mean_E for T in heat}
# Next term of the expansion is (pi kT/E0)^2/10 of the rise: 0.1 %, then 5 %.
assert abs(rise[10.0] / rise_law[10.0] - 1) < 2e-3
assert abs(rise[77.0] / rise_law[77.0] - 1) < 0.10
assert heat[300.0][1] > heat[300.0][0]

print("Energies are measured from the band edge")
print(f"tail width E0                        {E0:.1f} meV")
print(f"density of states at the edge        {g_c*1000:.2e} cm^-3 eV^-1")
print(f"Fermi level EF                       {EF:.1f} meV")
print(f"density of states at EF              {tail(EF)*1000:.3e} cm^-3 eV^-1")
print(f"electron density n                   {n:.3e} cm^-3")
print(f"mean energy                          {mean_E:.3f} meV")
print(f"mean depth below EF                  {EF-mean_E:.3f} meV")
print(f"share within one width of EF         {100*near_share:.1f} %")
print(f"mean energy of a completely full tail {full_mean:.3f} meV")
print(f"random levels: drawn                 {levels.size}")
print(f"random levels: filled                {count}")
print(f"random levels: highest filled        {top_level:.2f} meV")
print(f"random levels: mean energy           {sample_mean:.2f} meV")
print(f"random levels: scatter of mean depth {noise:.2f} meV")
print(f"Gaussian tail: standard deviation    {sigma:.1f} meV")
print(f"Gaussian tail: depth, EF = -100 meV  {gauss_depth[0]:.1f} meV")
print(f"Gaussian tail: depth, EF = -200 meV  {gauss_depth[1]:.1f} meV")
print(f"deep background                      {g_deep*1000:.1e} cm^-3 eV^-1")
print(f"tail meets background, below EF      {D:.1f} meV")
print(f"mean depth of tail cut there         {cut_depth:.2f} meV")
print(f"deep range counted below EF          {deep_range:.0f} meV")
print(f"tail plus deep electron density      {n_all:.3e} cm^-3")
print(f"mean depth of tail plus deep         {EF-mean_all:.1f} meV")
print(f"relative permittivity                {eps_r:.1f}")
print(f"localization length                  {loc_length_nm:.1f} nm")
print(f"on-site repulsion U                  {U:.1f} meV")
print(f"share of second electrons            {100*second_share:.1f} %")
print(f"mean energy with U (random sites)    {mean_U:.2f} meV")
print(f"mean electron spacing                {spacing_nm:.1f} nm")
print(f"Coulomb energy at that spacing       {pair_energy:.1f} meV")
print(f"band mass                            {mass_ratio:.2f} m_e")
for T, (mu, avg, share) in heat.items():
    print(f"T = {T:.0f} K: kT                       {kB*T:.3f} meV")
    print(f"  chemical potential                 {mu:.2f} meV")
    print(f"  mean energy of tail electrons      {avg:.2f} meV")
    print(f"  rise of that mean from T = 0       {rise[T]:.4f} meV")
    print(f"  rise by the low-temperature law    {rise_law[T]:.4f} meV")
    print(f"  share of electrons in the band     {100*share:.2g} %")
print("verified")
```

Printed output:

```
Energies are measured from the band edge
tail width E0                        30.0 meV
density of states at the edge        1.00e+20 cm^-3 eV^-1
Fermi level EF                       -100.0 meV
density of states at EF              3.567e+18 cm^-3 eV^-1
electron density n                   1.070e+17 cm^-3
mean energy                          -130.000 meV
mean depth below EF                  30.000 meV
share within one width of EF         63.2 %
mean energy of a completely full tail -30.000 meV
random levels: drawn                 4000000
random levels: filled                142696
random levels: highest filled        -99.96 meV
random levels: mean energy           -129.90 meV
random levels: scatter of mean depth 0.08 meV
Gaussian tail: standard deviation    60.0 meV
Gaussian tail: depth, EF = -100 meV  24.9 meV
Gaussian tail: depth, EF = -200 meV  15.7 meV
deep background                      1.0e+16 cm^-3 eV^-1
tail meets background, below EF      176.3 meV
mean depth of tail cut there         29.50 meV
deep range counted below EF          1000 meV
tail plus deep electron density      1.170e+17 cm^-3
mean depth of tail plus deep         70.2 meV
relative permittivity                10.0
localization length                  2.0 nm
on-site repulsion U                  72.0 meV
share of second electrons            8.3 %
mean energy with U (random sites)    -129.93 meV
mean electron spacing                21.1 nm
Coulomb energy at that spacing       6.8 meV
band mass                            0.34 m_e
T = 10 K: kT                       0.862 meV
  chemical potential                 -100.04 meV
  mean energy of tail electrons      -129.96 meV
  rise of that mean from T = 0       0.0407 meV
  rise by the low-temperature law    0.0407 meV
  share of electrons in the band     1.1e-49 %
T = 77 K: kT                       6.635 meV
  chemical potential                 -102.45 meV
  mean energy of tail electrons      -127.46 meV
  rise of that mean from T = 0       2.5367 meV
  rise by the low-temperature law    2.4141 meV
  share of electrons in the band     0.00012 %
T = 300 K: kT                       25.852 meV
  chemical potential                 -143.86 meV
  mean energy of tail electrons      -95.61 meV
  rise of that mean from T = 0       34.3920 meV
  rise by the low-temperature law    36.6451 meV
  share of electrons in the band     18 %
verified
```
